Oxygen chemical potential at a hafnia surface from 1 bar to vacuum

**Problem**

A hafnia (HfO₂) surface is held at 800 K and exchanges oxygen with the gas above it. The gas is first O₂ at 1 bar, then O₂ at a partial pressure of 10⁻¹⁰ bar. By how much does the chemical potential of oxygen, counted per oxygen atom, change? What does the change do to the cost of an oxygen vacancy and to the energy of an oxygen-poor surface?

The gas is treated as ideal, it has the temperature of the surface, and exchange has reached equilibrium. The temperature is the same in both states. Below, k is the Boltzmann constant, T the temperature, p the partial pressure of O₂, and μ_O the chemical potential per oxygen atom.

**A tempting solution**

The chemical potential of an ideal gas depends on pressure as

μ(T,p) = μ(T,p₁) + kT ln(p/p₁).

At 800 K, kT = 0.06894 eV. The pressure ratio is 10⁻¹⁰, whose logarithm is −23.026. Therefore

Δμ_O = 0.06894 eV × (−23.026) = −1.587 eV.

The formula is correct for an ideal gas, and so is the arithmetic. The answer is nevertheless wrong.

**Where it fails**

The chemical potential in the gas formula belongs to the particles whose pressure is p. Those particles are O₂ molecules. The number −1.587 eV is thus the change per molecule, while the question asks for the change per atom. The last line silently replaced μ_O₂ by μ_O.

The formula could be applied to atoms if p were the partial pressure of free oxygen atoms, but that pressure does not fall by ten decades. For the gas reaction O₂ ⇌ 2 O, equilibrium requires 2μ_atom = μ_O₂. With a(T) and b(T) standing for the parts that do not depend on pressure, and with pressures measured in bar, this reads

2[a(T) + kT ln p_atom] = b(T) + kT ln p.

Solving for the atomic pressure gives

ln p_atom = ½ ln p + [b(T) − 2a(T)]/(2kT).

At fixed T the last term is constant, so p_atom is proportional to √p. When p falls by 10¹⁰, p_atom falls by 10⁵. The logarithm is halved, and so is the change of chemical potential. Free atoms are very rare here: at the low pressure their partial pressure is about 8 × 10⁻⁹ of that of O₂. They serve for the bookkeeping and contribute almost nothing to the gas.

**The right solution**

Start with the exchange between solid and gas. Let one O₂ molecule leave the gas and its two atoms enter the solid, at fixed temperature. The free energy changes by

δF = −μ_O₂ + 2μ_O.

At equilibrium a small transfer in either direction must not lower the free energy, so δF = 0 and

μ_O = ½ μ_O₂.

This is the origin of the factor ½. It does not require free atoms to be present in the gas.

Next, find μ_O₂. For N identical, independent molecules in a volume V, the partition function is qᴺ/N!, where q is the partition function of one molecule. The Helmholtz free energy is

F(N) = −kT [N ln q − ln N!].

The chemical potential is the free energy of adding one molecule at fixed T and V:

μ_O₂ = F(N+1) − F(N)
= −kT [ln q − ln(N+1)]
≈ −kT ln(q/N).

The second line uses ln (N+1)! − ln N! = ln(N+1). The third replaces N+1 by N, which is justified for large N.

The molecular partition function separates into motion through the volume and internal motion:

q = Vz/λ³, with λ = h/√(2πmkT).

Here h is the Planck constant, m the mass of O₂, λ the thermal wavelength, and z the sum over rotation, vibration and electron spin. Neither z nor λ depends on pressure. The ideal-gas law gives V/N = kT/p, so

μ_O₂ = −kT ln[kTz/(pλ³)]

and, per atom,

μ_O(T,p) = −½ kT ln[kTz/(pλ³)].

The zero of μ_O is half the energy of an O₂ molecule in its vibrational ground state with no rotational energy. The zero-point vibration is therefore included in the reference.

Now subtract the values at p₁ and p₂ for the same T. Writing the logarithm of the quotient as a difference,

μ_O(T,p₂) − μ_O(T,p₁)
= −½ kT [ln(kTz/λ³) − ln p₂] + ½ kT [ln(kTz/λ³) − ln p₁]
= ½ kT (ln p₂ − ln p₁)
= ½ kT ln(p₂/p₁).

The molecular mass and the internal levels have cancelled. With the numbers of the problem,

Δμ_O = ½ × 0.06894 eV × (−23.026) = −0.794 eV.

The oxygen chemical potential falls by about 0.79 eV per atom. Each decade of pressure contributes −0.0794 eV, and there are ten decades. Evaluating F(N+1) − F(N) directly, for two molecule numbers ten decades apart in the same volume, and halving the difference also gives −0.7937 eV.

**Change and absolute value**

The difference is negative because the low-pressure gas has more volume per molecule. A molecule released into it gains more entropy, so the gas accepts oxygen more readily. The energy of the O₂ bond has not changed.

The absolute value of μ_O does need z and λ. At 800 K, rough molecular constants give z = 617 and λ = 0.0109 nm. At 1 bar, the number of molecules in a volume λ³ is pλ³/kT = 1.2 × 10⁻⁸. Hence

μ_O(1 bar) = −½ × 0.06894 eV × ln[617/(1.2 × 10⁻⁸)] ≈ −0.85 eV.

At 10⁻¹⁰ bar the value is −0.85 − 0.79 ≈ −1.64 eV, or −1.645 eV before rounding. The similarity between 0.85 and 0.79 has no significance: the first is measured from the molecular energy chosen as zero, the second from the gas at 1 bar.

Two properties of the formula are easy to see. The tempting formula shares both, so they do not test the factor ½. For p₂ = p₁ the change is zero. At a fixed pressure ratio it is proportional to T, because the entropy gained by expansion is multiplied by T. An error of 10 K therefore alters its size by 10/800, or 0.010 eV. An error of a factor of 2 in one of the pressures alters it by ½ kT ln 2 = 0.024 eV.

**What it does to a vacancy**

Let E_v be the free energy needed to remove one oxygen atom from the solid and place it at the zero of μ_O. Delivering the atom to the actual gas adds μ_O, so the total cost is

G_v = E_v + μ_O.

A lower μ_O makes removal cheaper. Since the gas pressure has a negligible effect on the solid itself, E_v is held fixed and G_v falls by 0.79 eV.

For independent neutral vacancies, compare the statistical weights of one site. If the empty site has weight 1, the filled site has weight exp(G_v/kT). Therefore

r = (empty sites)/(filled sites) = exp[−(E_v + μ_O)/kT].

The ratio of r at the two pressures is

r₂/r₁ = exp(−Δμ_O/kT)
= exp[−½ ln(p₂/p₁)]
= (p₂/p₁)^(−1/2)
= 10⁵.

The tempting solution would have given 10¹⁰. The two answers can be distinguished by a calculation that never uses μ_O: count the states of a closed system of lattice sites and O₂ molecules, in which every two vacancies create one molecule. For this test the vacancy energy was set to 1.25 eV, a value chosen to give measurable numbers of both empty and filled sites and not meant for hafnia. The sum gave r = 0.003057 at 1 bar and r = 305.7 at 10⁻¹⁰ bar. Their ratio is 10⁵, in agreement with the factor ½. The exponent comes from the rule that two vacancies make one molecule; with one vacancy per gas particle the same count gives 10¹⁰. The test needs several vacancies and several filled sites at both pressures. The count used 4000 sites, which hold about 12 vacancies at 1 bar and about 13 filled sites at 10⁻¹⁰ bar. With 1.0 eV, less than one site stays filled at the low pressure and the ratio is 3 × 10⁵. With a vacancy energy so large that they hold less than one vacancy on average at both pressures, the first pair dominates and the ratio tends to 10¹⁰, which is an effect of the finite size.

For hafnia, a rough value is E_v = 6 eV. Then

G_v(1 bar) = 6.0 − 0.85 = 5.15 eV,
G_v(10⁻¹⁰ bar) = 6.0 − 1.645 ≈ 4.36 eV.

Even at the lower pressure, r = exp(−4.36/0.06894) is of order 10⁻²⁸. The exponent is only as good as E_v: a change of 1 eV moves r by about six decades, and E_v = 4 eV would give about 10⁻¹⁵. A factor of 10⁵ acting on an extremely small number still leaves an extremely small number. Within this model, O₂ at 10⁻¹⁰ bar keeps r for isolated neutral vacancies below 10⁻⁶ at 800 K as long as E_v exceeds about 2.6 eV. The value 6 eV is a rough figure, and E_v for a given surface site must be found separately.

Charged vacancies need one more condition. Their cost also depends on the Fermi level, the chemical potential of the electrons they exchange with the solid. If the Fermi level is held fixed, the cost again falls by 0.79 eV. If it moves when the pressure changes, its movement times the charge of the vacancy, in units of e, must be added. Suppose the vacancies are doubly positive and supply all the free electrons, so that the electron density stays twice the vacancy density. Equal relative changes of the two densities require ΔE_F = −(Δμ_O + 2ΔE_F), so ΔE_F = −Δμ_O/3 = +0.265 eV. The cost then falls by only 0.794 − 2 × 0.265 ≈ 0.26 eV, and the vacancy density rises by 10^(10/6) ≈ 46 instead of 10⁵. This assumes non-degenerate electrons and no other charged species. With E_v = 6 eV, a gap of 5.7 eV and a vacancy level roughly 1.5 eV below the conduction band, the vacancy density in this regime would be only about 4 × 10³ cm⁻³ at 1 bar and 2 × 10⁵ cm⁻³ at 10⁻¹⁰ bar, taking free-electron band masses and 5.5 × 10²² oxygen sites per cm³. Moving the level by 0.3 eV changes these densities by a factor of about 20. With a deeper level, a smaller gap and heavier holes, thermal holes can outnumber the vacancies at 1 bar, and the factor 46 no longer holds. It also fails in a pure crystal if a pair of a doubly charged vacancy and a doubly charged oxygen interstitial costs less than about 6 eV: with half as many interstitial sites as oxygen sites, a pair energy of 5.8 eV gives a factor of about 9 and 5.0 eV a factor of 1. All these densities lie far below any real impurity level. If the vacancies instead compensate a fixed density of acceptors far above these values, their number is pinned. Then ΔE_F = −Δμ_O/2 = +0.397 eV, and the cost does not fall at all.

**What it does to surfaces and phases**

Compare two surface terminations with the same area A and the same number of hafnium atoms. One is stoichiometric, with free energy G_s; the other lacks one oxygen atom and has free energy G_d. The missing atom is in the gas, so the difference of surface energies is

γ_d − γ_s = (G_d − G_s + μ_O)/A.

With G_d and G_s unaffected by the gas pressure, a change of pressure shifts this difference by

Δ(γ_d − γ_s) = Δμ_O/A.

Take a rough hafnia surface cell of 0.5 nm × 0.5 nm, so that A = 0.25 nm². Then

Δ(γ_d − γ_s) = −0.794 eV/(0.25 nm²) ≈ −3.2 eV/nm² = −0.51 J/m².

The oxygen-poor termination gains this much relative to the stoichiometric one. Whether it becomes the stable termination depends also on G_d − G_s, which the gas formula does not supply.

The same counting limits what oxygen pressure can do to phase formation. Two stoichiometric crystal forms of HfO₂ contain two oxygen atoms per formula unit each. In the difference of their free energies, the terms in μ_O cancel. Within this description, the pressure can shift the balance between the ferroelectric and the non-ferroelectric form if their oxygen deficiency or their surface terminations differ. If the numbers of missing atoms stay fixed while the pressure changes, the shift is Δμ_O times their difference, and a falling pressure favours the form that lacks more oxygen. A fixed difference of 1% of the oxygen sites gives about 0.016 eV per formula unit. Neutral vacancies in equilibrium with the gas cannot supply such a difference: they contribute −2kT ln(1 + r) ≈ −2kT r per formula unit. If the lower of the two vacancy energies is 6 eV, they shift the balance by at most about 5 × 10⁻²⁹ eV per formula unit; if it is 5.5 eV, by at most about 10⁻²⁵ eV. Equal vacancy energies give no shift.

**When the gas is colder than the surface**

The problem assigned one temperature to gas and surface. In a vacuum chamber the walls, and with them the gas, may be near 300 K while the sample is at 800 K. At 10⁻¹⁰ bar and 300 K the mean free path is about 760 m, far longer than a chamber. The path is set by the total pressure. If that stays well below about 2 × 10⁻⁷ bar in a chamber 0.3 m across, molecules reach the sample without first being heated by collisions near it. At 1 bar and 800 K the mean free path is about 200 nm, and the gas next to the surface takes up the surface temperature.

The number of molecules striking unit area per unit time is

J = p/√(2πmkT_gas).

Suppose that the sticking probability does not depend on the gas temperature and that the surface loses oxygen as O₂. The cold gas then maintains the same surface state as an 800 K gas with the same J. The pressure of that equivalent gas follows from

p_eff/√(800 K) = p/√(300 K),

p_eff = 10⁻¹⁰ bar × √(800/300) = 1.63 × 10⁻¹⁰ bar.

The correction to the chemical potential is

½ kT ln(p_eff/p) = ½ × 0.06894 eV × ln 1.63 ≈ +0.017 eV.

The change becomes −0.777 eV instead of −0.794 eV, a reduction in size of about 2% of the ideal result. This small size depends on the assumption about sticking. If a molecule must bring an energy E_b in its motion normal to the surface, the fraction that sticks is exp(−E_b/kT_gas), and the correction gains the term −½ E_b (800/300 − 1) = −0.83 E_b. A barrier of 0.1 eV already turns +0.017 eV into −0.066 eV. It also depends on the loss as O₂. In a Langmuir model with unit sticking, detailed balance makes the loss as O₂ proportional to r² and the loss as free atoms proportional to r; their ratio at 10⁻¹⁰ bar is about 5.5 × 10⁻⁹/r in favour of atoms. Atoms therefore dominate for E_v above about 3 eV, and a cold gas returns none of them. The steady-state correction is then about −0.02 eV for E_v = 3 eV, −0.5 eV for 4 eV and −1.5 eV for 6 eV, although such a steady state lies far beyond any anneal time. The value +0.017 eV holds for sites with r well above 10⁻⁸.

The flux also limits how fast the surface can take up oxygen. The loss of oxygen after the pressure is lowered is set by desorption, but the two rates are linked: at equilibrium the desorption rate equals the rate of uptake, which cannot exceed J. In a Langmuir model with dissociative uptake, unit sticking and surface diffusion fast enough to keep the empty sites randomly mixed, with the cold-gas flux and the site density given below, 90% of the loss takes about 21 s if the layer ends half empty, close to the supply time found below (35 s with the flux of an 800 K gas). It takes about 240 s if the layer ends 10% empty, 4 s if it ends 80% empty and 1 s if it ends 90% empty. For a small final empty fraction the time is about 27 s divided by that fraction, so at r of order 10⁻²⁸ this route does not reach equilibrium in any practical time; exchange of free atoms with an 800 K gas would still take about 10¹⁰ s. Without surface diffusion, a fresh pair of empty sites can refill at once and nearly full layers are slower still: a layer heading for 10% empty has gone only about 45% of the way after 240 s. For the cold gas, J = 0.269 molecules per nm² per second. With a rough density of 10 surface oxygen atoms per nm² and two atoms per molecule, supplying one monolayer takes

10/(2 × 0.269) s ≈ 19 s

if every molecule sticks. This is a lower bound, because free pairs of sites become scarce as the layer fills; in the Langmuir model, filling 90% of an empty layer takes nine times as long, about 170 s. A smaller sticking probability lengthens this time in inverse proportion. If the surface must take up about a monolayer to reach equilibrium, a shorter anneal leaves its oxygen content dependent on time as well as on pressure.

**Comparison with a real anneal**

A temperature of 800 K lies in the range used to crystallize hafnia films for memory capacitors, and 10⁻¹⁰ bar, or 7.5 × 10⁻⁸ Torr, is a high-vacuum pressure. An anneal can also be done in nitrogen. If the nitrogen contained one part per million of O₂ at a total pressure of 1 bar, the relevant pressure would be 10⁻⁶ bar. Six decades then give a change of 6 × (−0.0794) ≈ −0.48 eV. At a given partial pressure of O₂, the total pressure does not enter the ideal-gas μ_O. It does affect how fast O₂ is supplied, because O₂ must then diffuse through the nitrogen.

The ideal-gas assumption is harmless here: intermolecular forces alter μ_O at 1 bar by about 10⁻⁵ eV. The assumption that O₂ controls the surface is much less secure. Residual gas can contain hydrogen and water, which exchange oxygen through

H₂O ⇌ H₂ + ½ O₂.

At 800 K the free energy of this reaction, with each gas at 1 bar, is roughly 2.1 eV. If the surface equilibrates with equal partial pressures of H₂ and H₂O, the terms containing those pressures cancel and

μ_O − μ_O(1 bar) ≈ −2.1 eV.

This is about 1.3 eV below the value set by O₂ at 10⁻¹⁰ bar. It corresponds to an O₂ pressure of order 10⁻²⁷ bar. The estimate fails if enough O₂ is present to consume the hydrogen. If the gases do not react with one another to equilibrium, the surface state depends on the rates of the competing reactions and need not correspond to either value.

A film covered by a metal electrode breaks the assumption in another way. It may exchange oxygen with the electrode faster than with the gas, and μ_O is then set at that interface. The value −0.79 eV applies to a surface in equilibrium with O₂ at the stated pressures. The numerical output lists the gas inputs and the sizes of the cold-gas and non-ideality corrections.

Computed results

```
Temperature: 800 K
High O2 pressure: 1 bar
Low O2 pressure: 1.0e-10 bar = 7.50e-08 Torr
Thermal energy kT: 0.06894 eV
ln(p_low/p_high): -23.0259
Change of mu_O per decade down: -0.07937 eV
Change of mu_O, formula: -0.7937 eV
Change of mu_O, adding one molecule: -0.7937 eV
Change of mu_O, lattice-site sum: -0.7937 eV
Change of mu_O2 per molecule: -1.5874 eV
O2 mass, rough input: 32 u
O2 rotational constant, rough input: 1.44 cm^-1
O2 vibration, rough input: 1560 cm^-1
Thermal wavelength: 0.01091 nm
Internal partition function z: 617.0
mu_O at high pressure: -0.851 eV
mu_O at low pressure: -1.645 eV
Test vacancy energy (not hafnia): 1.25 eV
Test empty/filled ratio, high pressure: 3.057e-03
Test empty/filled ratio, low pressure: 3.057e+02
Factor between the two ratios: 1.0000e+05
Hafnia vacancy cost at zero of mu_O, rough: 6.0 eV
Vacancy cost at high pressure: 5.15 eV
Vacancy cost at low pressure: 4.36 eV
Empty/filled ratio at that low-pressure cost: 3.6e-28
Surface cell edge, rough: 0.5 nm
Surface-energy change, one O missing per cell: -3.17 eV/nm^2 = -0.51 J/m^2
Lennard-Jones inputs, rough: 0.35 nm, 120 K
Non-ideality of mu_O at high pressure: 1.0e-05 eV
O2 bond energy, rough input: 5.12 eV
Free-atom/O2 pressure ratio at low pressure: 7.8e-09
Degeneracy n*lam^3 at high pressure: 1.2e-08
Size of change for 10 K error: 0.0099 eV
Size of change for factor 2 in pressure: 0.0239 eV
Cold chamber gas temperature: 300 K
Mean free path, high pressure, hot gas: 203 nm
Mean free path, low pressure, cold gas: 761 m
Effective low pressure for cold gas: 1.63e-10 bar
Cold-gas correction to mu_O: +0.0169 eV
Change of mu_O with cold-gas correction: -0.777 eV
O2 impingement flux, cold gas: 0.269 nm^-2 s^-1
Surface O site density, rough: 10 nm^-2
Time to supply one monolayer, unit sticking: 19 s
H2O -> H2 + 1/2 O2 free energy, rough: 2.1 eV
O2 pressure set by equal H2 and H2O: 3e-27 bar
Extra change of mu_O in that case: -1.3 eV
```
